\section{Premises and conventions}

The energy of an atom can be computed with or without relativity, and with or without electron correlation. The two corrections are additive if each has the same size whether or not the other is included. The amount by which they fail to add is the \emph{cross term}. It is the error made when a relativistic correction from one calculation and a correlation correction from another are added to a common starting value.

We use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. The unit of energy is the hartree, 27.211 eV. The speed of light is $c=1/\alpha=137.036$, where $\alpha$ is the fine-structure constant, so that order $c^{-2}$ and order $\alpha^2$ mean the same thing.

\paragraph{Premise 1: the Hamiltonian.}
There are $N$ electrons in the field of a fixed point nucleus of charge $Z$, with
\begin{equation}
H(\lambda)=H_0+\lambda V,\qquad
H_0=\sum_{k}\left(\frac{p_k^2}{2}-\frac{Z}{r_k}\right)+\sum_{k<l}\frac{1}{r_{kl}} .
\label{eq:H}
\end{equation}
The parameter $\lambda$ switches relativity on: $\lambda=0$ is the nonrelativistic problem and $\lambda=\alpha^2$ the relativistic one. We write $H_{\rm rel}=\alpha^2V$. The operator $V$ is the Breit--Pauli operator, the coefficient of $c^{-2}$ in the electronic Hamiltonian:
\begin{equation}
V=\sum_k v(k)+\sum_{k<l}w(k,l),\qquad
v=-\frac{p^4}{8}+\frac{\pi Z}{2}\,\delta(\mathbf r)+\frac{Z}{2r^3}\,\mathbf l\cdot\mathbf s .
\label{eq:V}
\end{equation}
The three parts of $v$ are the mass--velocity, Darwin and spin--orbit terms. The pair operator $w$ collects the two-electron contact, spin--orbit, orbit--orbit and spin--spin terms. The general argument uses two properties of $w$. It does not contain $Z$, and each of its terms scales as an inverse length cubed, a momentum counting as an inverse length. Examples are $\delta(\mathbf r_{12})$ and $r_{12}^{-1}\,\mathbf p_1\cdot\mathbf p_2$. Radiative corrections are not part of this Hamiltonian.

\paragraph{Premise 2: the basis.}
All operators are represented in a finite orthonormal set of spin orbitals, that is, one-electron functions of position and spin. The set does not depend on $\lambda$, and all matrix elements in it are finite. Then $H(\lambda)$ is a finite Hermitian matrix. Its terms of first order in $\lambda$ are the corrections of order $c^{-2}$; higher orders are properties of the matrix model \eqref{eq:H}.

\paragraph{Premise 3: the two levels of theory.}
A Slater determinant is an antisymmetrised product of $N$ spin orbitals. The Hartree--Fock (HF) state $\Phi$ is a normalised determinant whose energy $E_{\rm HF}$ is stationary under changes of its orbitals. The correlated state $\Psi$ is a normalised eigenvector of $H(\lambda)$ in the space of all determinants that the basis allows, with eigenvalue $E_{\rm C}$. This is called full configuration interaction. Coupled-cluster energies are treated in a separate step below.

\paragraph{Premise 4: smoothness.}
For $0\le\lambda\le\alpha^2$ the eigenvalue is nondegenerate, if necessary after fixing the projection of the total angular momentum. The HF solution follows one smooth branch over the same interval. Both states and both energies are then smooth functions of $\lambda$.

\section{Four energies and one cross term}

Two levels of theory and two values of $\lambda$ give four energies. All four refer to the same basis, and both relativistic ones to the same $V$. The correlation energy at a given $\lambda$ and the relativistic shift at the HF level are defined by
\begin{equation}
E_{\rm corr}(\lambda)=E_{\rm C}(\lambda)-E_{\rm HF}(\lambda),\qquad
\Delta_{\rm HF}=E_{\rm HF}(\alpha^2)-E_{\rm HF}(0).
\end{equation}
The cross term $X$ is what must be added to the two separate corrections to reach the relativistic correlated energy:
\begin{equation}
E_{\rm C}(\alpha^2)=E_{\rm HF}(0)+\Delta_{\rm HF}+E_{\rm corr}(0)+X .
\label{eq:split}
\end{equation}
Inserting the definitions and solving for $X$ gives
\begin{equation}
X=E_{\rm C}(\alpha^2)-E_{\rm C}(0)-E_{\rm HF}(\alpha^2)+E_{\rm HF}(0).
\label{eq:X}
\end{equation}
The four terms can be paired in two ways:
\begin{equation}
X=E_{\rm corr}(\alpha^2)-E_{\rm corr}(0)
=\bigl[E_{\rm C}(\alpha^2)-E_{\rm C}(0)\bigr]-\Delta_{\rm HF}.
\label{eq:two}
\end{equation}
The effect of relativity on the correlation energy and the effect of correlation on the relativistic shift are therefore one and the same number, to be counted once. With this sign convention, $X<0$ means that relativity lowers the correlation energy.

\section{The cross term to order $c^{-2}$}

By Eq.~\eqref{eq:two}, $X$ is the change of $E_{\rm corr}$ between two values of $\lambda$. We find the slope of each energy and integrate the difference.

\subsection{Slope of the correlated energy}

Differentiate $E_{\rm C}=\langle\Psi|H|\Psi\rangle$, writing a dot for $d/d\lambda$:
\begin{equation}
\dot E_{\rm C}=\langle\Psi|V|\Psi\rangle
+\langle\dot\Psi|H|\Psi\rangle+\langle\Psi|H|\dot\Psi\rangle .
\end{equation}
Since $H\Psi=E_{\rm C}\Psi$ and $H$ is Hermitian, the last two terms equal $E_{\rm C}$ times the derivative of $\langle\Psi|\Psi\rangle$. The norm is constant, so they add to zero. What remains is the Hellmann--Feynman theorem,
\begin{equation}
\dot E_{\rm C}=\langle\Psi|V|\Psi\rangle .
\label{eq:slopeC}
\end{equation}

\subsection{Slope of the Hartree--Fock energy}

The HF state need not be an eigenvector of $H$, so it requires a separate argument. Label the normalised determinants near the solution by real parameters $q_k$ that describe changes of the orbitals, and put $\mathcal E(q,\lambda)=\langle\Phi(q)|H(\lambda)|\Phi(q)\rangle$. By Premise 2 the family $\Phi(q)$ does not depend on $\lambda$. The HF solution $q(\lambda)$ satisfies $\partial\mathcal E/\partial q_k=0$ for every $k$. The chain rule then gives
\begin{equation}
\dot E_{\rm HF}=\frac{\partial\mathcal E}{\partial\lambda}
+\sum_k\frac{\partial\mathcal E}{\partial q_k}\,\dot q_k
=\langle\Phi|V|\Phi\rangle .
\label{eq:slopeHF}
\end{equation}
The orbitals respond to relativity, but their response drops out of the slope because the energy is stationary.

\subsection{The difference of the slopes}

Subtract Eq.~\eqref{eq:slopeHF} from Eq.~\eqref{eq:slopeC} and integrate over $\lambda$:
\begin{equation}
X=\int_0^{\alpha^2}S(\lambda)\,d\lambda,\qquad
S(\lambda)=\langle\Psi(\lambda)|V|\Psi(\lambda)\rangle-\langle\Phi(\lambda)|V|\Phi(\lambda)\rangle .
\label{eq:int}
\end{equation}
By Premise 4, $S(\lambda)=S(0)+O(\lambda)$. The integral is thus $\alpha^2S(0)+O(\alpha^4)$. With $\Psi_0=\Psi(0)$ and $\Phi_0=\Phi(0)$, this is the first main result:
\begin{equation}
X=\langle\Psi_0|H_{\rm rel}|\Psi_0\rangle-\langle\Phi_0|H_{\rm rel}|\Phi_0\rangle+O(c^{-4}).
\label{eq:main}
\end{equation}
Both states in Eq.~\eqref{eq:main} are nonrelativistic. To order $c^{-2}$, the cross term is the change that correlation makes in the expectation value of the relativistic operator. The two corrections are additive at this order precisely when the two expectation values agree.

The four-energy difference \eqref{eq:X} contains all orders in $\lambda$, and its leading part can be separated by repeating the calculation at half the value of $\lambda$. Let $X(\lambda)=E_{\rm corr}(\lambda)-E_{\rm corr}(0)$, with expansion $S(0)\lambda+\frac12\dot S(0)\lambda^2+O(\lambda^3)$. The quadratic terms cancel in
\begin{equation}
4X(\lambda/2)-X(\lambda)=S(0)\,\lambda+O(\lambda^3).
\end{equation}
Halving $\lambda$ amounts to multiplying $c$ by $\sqrt2$.

\subsection{Coupled-cluster energies}

Coupled-cluster (CC) theory writes the correlated state as $e^T\Phi$. The operator $T$ moves electrons from occupied to empty orbitals, with coefficients called amplitudes. In CCSD it is $T=T_1+T_2$, where $T_1$ moves one electron and $T_2$ moves two. The energy and the amplitudes follow from
\begin{equation}
E_{\rm CC}=\langle\Phi|e^{-T}He^{T}|\Phi\rangle,\qquad
\langle\Phi_\mu|e^{-T}He^{T}|\Phi\rangle=0,
\end{equation}
where $\Phi_\mu$ runs over the excited determinants included in $T$. These equations do not make $E_{\rm CC}$ stationary, so a further step is needed to obtain its slope.

Collect the amplitudes and orbital parameters in a real vector $x$. Collect the amplitude equations and HF conditions in a real system $g_k(x,\lambda)=0$. Complex quantities are split into real and imaginary parts, and the real part of the energy is taken. Assume that the Jacobian $\partial g_k/\partial x_l$ is invertible, and define
\begin{equation}
L=E_{\rm CC}(x,\lambda)+\sum_k z_k\,g_k(x,\lambda).
\end{equation}
The conditions $\partial L/\partial x_l=0$ are linear equations for the multipliers $z_k$, and the invertible Jacobian gives them a unique solution. Along the CC solution $g_k=0$, so $L=E_{\rm CC}$ and $\partial L/\partial z_k=0$. The chain rule leaves one term:
\begin{equation}
\dot E_{\rm CC}=\frac{\partial L}{\partial\lambda}\equiv\langle V\rangle_{\rm CC}.
\label{eq:CC}
\end{equation}
Because $L$ is linear in $H$, this is $L$ evaluated with $V$ in place of $H$ at fixed $x$ and $z$. Equations~\eqref{eq:int} and \eqref{eq:main} hold for CC energies when the correlated expectation value is read as $\langle V\rangle_{\rm CC}$.

For two electrons, no more than two can be moved, and the exponential terminates: $e^T\Phi=(1+T_1+T_2+\frac12T_1^2)\Phi$. Up to normalisation, this represents any state that has a nonzero overlap with $\Phi$. Choose $T_1$ to match its singly excited part and then $T_2$ to match its doubly excited part. For such a state CCSD reproduces the full configuration interaction energy in the same basis.

\section{Dependence on nuclear charge for two electrons}

\subsection{Two small parameters}

Take the ground state of an ion with $N=2$, and measure lengths by $\boldsymbol\rho=Z\mathbf r$. We add one premise: the basis consists of fixed functions of $\boldsymbol\rho$ and contains the hydrogen-like $1s$ orbital with both spins.

Under this change of variable, a momentum brings a factor $Z$, an inverse distance a factor $Z$, and a three-dimensional delta function a factor $Z^3$. The kinetic energy and the nuclear attraction then scale as $Z^2$, and the electron repulsion as $Z$. Each term of $v$ in Eq.~\eqref{eq:V} scales as $Z^4$, and $w$ scales as $Z^3$. Dividing Eq.~\eqref{eq:H} by $Z^2$ at $\lambda=\alpha^2$ gives
\begin{equation}
\frac{H}{Z^2}=\sum_{k=1}^{2}\bigl[h(k)+\eta\,u(k)\bigr]+\xi\,G,\qquad
G=\frac{1}{\rho_{12}}+\eta\,w,
\label{eq:scaled}
\end{equation}
with
\begin{equation}
\xi=\frac1Z,\qquad \eta=(\alpha Z)^2,\qquad h=-\frac12\nabla_\rho^2-\frac1\rho .
\end{equation}
Here $u$ is $v$ with $Z=1$, and both $u$ and $w$ are written in the scaled coordinates. All dependence on $Z$ and $\alpha$ on the right of Eq.~\eqref{eq:scaled} now lies in $\xi$ and $\eta$. Expanding in both is double perturbation theory.

At $\xi=\eta=0$ the ground state is the nondegenerate determinant $1s^2$. A nondegenerate eigenvalue of a finite matrix is analytic in parameters on which the matrix depends polynomially. For sufficiently small $\xi$ and $\eta$, therefore,
\begin{equation}
E=Z^2\sum_{n,m\ge0}E_{nm}\,\xi^n\eta^m
=\sum_{n,m\ge0}E_{nm}\,Z^{2-n}(\alpha Z)^{2m}.
\label{eq:series}
\end{equation}
The coefficients $E_{nm}$ do not depend on $Z$ or $\alpha$. The terms of order $c^{-2}$ have $m=1$ and go as $\alpha^2Z^4$, $\alpha^2Z^3$, $\alpha^2Z^2$ and so on. To find which of them enter $X$, we expand the correlated and HF energies in $\xi$ at fixed $\eta$ and compare.

\subsection{The correlated energy through second order}

Let $\varphi_p$ and $\epsilon_p$ be the eigenvectors and ascending eigenvalues of $h+\eta u$ in the basis. The lowest two are occupied and carry labels $i,j\in\{1,2\}$. The others are empty and carry labels $a,b$. For small $\eta$ a gap separates the two groups. Determinants built from these orbitals are eigenvectors of Eq.~\eqref{eq:scaled} at $\xi=0$, and the lowest has energy $\epsilon_1+\epsilon_2$.

Write $\langle pq\|rs\rangle=\langle pq|G|rs\rangle-\langle pq|G|sr\rangle$. By the Slater--Condon rules for matrix elements between determinants, $G$ has the expectation value $\langle12\|12\rangle$ in the lowest determinant. It couples that determinant to the single excitation $i\to a$ and to the double excitation into $a,b$ through
\begin{equation}
f_{ai}=\sum_j\langle aj\|ij\rangle,\qquad K_{ab}=\langle ab\|12\rangle .
\end{equation}
In Rayleigh--Schr\"odinger perturbation theory, each excited state lowers the energy at second order by its squared coupling divided by its excitation energy. Hence
\begin{equation}
\frac{E_{\rm C}}{Z^2}=\epsilon_1+\epsilon_2+\xi\langle12\|12\rangle+\xi^2\bigl[e_S(\eta)+e_D(\eta)\bigr]+O(\xi^3),
\label{eq:EC}
\end{equation}
where the single and double excitations contribute
\begin{equation}
e_S=-\sum_{i,a}\frac{|f_{ai}|^2}{\epsilon_a-\epsilon_i},\qquad
e_D=-\sum_{a<b}\frac{|K_{ab}|^2}{D_{ab}},
\label{eq:eD}
\end{equation}
and $D_{ab}=\epsilon_a+\epsilon_b-\epsilon_1-\epsilon_2$.

\subsection{The Hartree--Fock energy through second order}

A determinant close to the lowest one is obtained by replacing $\varphi_i$ with $\varphi_i+\sum_a\kappa_{ai}\varphi_a$ and normalising. It contains the single excitations with coefficients $\kappa_{ai}$, and the double excitations with coefficients quadratic in $\kappa$. The latter contribute to the energy at orders $\xi\kappa^2$ and $\kappa^4$. Through second order in $\kappa$ and $\xi$ together,
\begin{equation}
\frac{\mathcal E}{Z^2}=\epsilon_1+\epsilon_2+\xi\langle12\|12\rangle
+\sum_{i,a}\Bigl[(\epsilon_a-\epsilon_i)|\kappa_{ai}|^2+2\xi\,{\rm Re}\,(\kappa_{ai}^*f_{ai})\Bigr].
\end{equation}
The gap makes the quadratic form in $\kappa$ positive definite. By the implicit function theorem the HF minimum near $\kappa=0$ is then analytic in $\xi$ and $\eta$, so $E_{\rm HF}$ also has a series of the form \eqref{eq:series}. Setting the derivative with respect to $\kappa_{ai}^*$ to zero gives
\begin{equation}
\kappa_{ai}=-\frac{\xi f_{ai}}{\epsilon_a-\epsilon_i}+O(\xi^2).
\end{equation}
On substitution, the first term in the square bracket sums to $-\xi^2e_S$ and the second to $2\xi^2e_S$. Therefore
\begin{equation}
\frac{E_{\rm HF}}{Z^2}=\epsilon_1+\epsilon_2+\xi\langle12\|12\rangle+\xi^2e_S(\eta)+O(\xi^3).
\label{eq:EHF}
\end{equation}

\subsection{The scaling law}

Equations~\eqref{eq:EC} and \eqref{eq:EHF} agree at orders $\xi^0$ and $\xi^1$ for every small $\eta$. The two levels of theory thus share all coefficients $E_{0m}$ and $E_{1m}$. In particular, the terms in $\alpha^2Z^4$ and $\alpha^2Z^3$ cancel from the cross term. At order $\xi^2$ the single excitations cancel as well. Since $Z^2\xi^2=1$, the difference is
\begin{equation}
E_{\rm corr}=e_D(\eta)+O(1/Z).
\end{equation}
The remainder is analytic in $\eta$, so its change between $0$ and $\eta$ is of order $\eta/Z$. Expand in $\eta$, with a prime for $d/d\eta$, and use Eq.~\eqref{eq:two}. This gives the second main result, in hartree:
\begin{equation}
\begin{aligned}
E_{\rm corr}(0)&=e_D(0)+O(1/Z),\\
X&=\alpha^2Z^2\bigl[e_D'(0)+O(1/Z)+O(\alpha^2Z^2)\bigr].
\end{aligned}
\label{eq:scaling}
\end{equation}
The nonrelativistic correlation energy tends to a constant independent of $Z$, while the leading cross term is proportional to $\alpha^2Z^2$. By Eq.~\eqref{eq:eD}, $e_D(0)$ is negative provided that at least one $K_{ab}$ is nonzero. To leading order in both parameters we may then divide:
\begin{equation}
\frac{X}{E_{\rm corr}(0)}\simeq\frac{e_D'(0)}{e_D(0)}\,(\alpha Z)^2 .
\label{eq:ratio}
\end{equation}

The coefficient follows by differentiating Eq.~\eqref{eq:eD}. Within degenerate levels we choose orbitals that vary smoothly with $\eta$, as Rellich's theorem for Hermitian matrices permits. With all quantities taken at $\eta=0$,
\begin{equation}
e_D'(0)=\sum_{a<b}\left[\frac{|K_{ab}|^2D_{ab}'}{D_{ab}^2}
-\frac{2\,{\rm Re}\,(K_{ab}^*K_{ab}')}{D_{ab}}\right].
\label{eq:coef}
\end{equation}
Relativity enters in three ways. It changes the excitation energies, through $D_{ab}'$. It changes the shapes of the orbitals, which gives one part of $K_{ab}'$. It changes the interaction by $\eta w$, which gives the other part.

\section{A two-orbital model solved in closed form}

To show that the three contributions to Eq.~\eqref{eq:coef} need not cancel, we evaluate them in a model. Its basis is the hydrogen-like orbitals $A=1s$ and $B=2s$, each with both spins. The orbitals are $R(\rho)/\sqrt{4\pi}$, with
\begin{equation}
R_A=2e^{-\rho},\qquad R_B=\frac{1}{\sqrt2}\left(1-\frac\rho2\right)e^{-\rho/2},
\end{equation}
and their energies at $\eta=0$ are $\epsilon_A=-\frac12$ and $\epsilon_B=-\frac18$. For $w$ the model takes the contact part of the Breit--Pauli operator, $-\pi(1+\frac83\,\mathbf s_1\cdot\mathbf s_2)\,\delta(\boldsymbol\rho_{12})$. In a spin singlet $\mathbf s_1\cdot\mathbf s_2=-\frac34$, so this equals $+\pi\delta(\boldsymbol\rho_{12})$. There is one double excitation, $A^2\to B^2$, and it connects two singlets. We drop the labels on $K$ and $D$. The integrals over all $\rho$ below follow from $\int_0^\infty\rho^ne^{-k\rho}d\rho=n!/k^{n+1}$.

\paragraph{Excitation energy.}
The spin--orbit term vanishes for $s$ orbitals. For the mass--velocity term, let one factor $p^2$ act on each orbital and use the Schr\"odinger equation, $p^2\varphi_p=2(\epsilon_p+1/\rho)\varphi_p$. Adding the Darwin term gives
\begin{equation}
u_{pq}=-\frac12\int_0^\infty R_pR_q\,(1+\epsilon_p\rho)(1+\epsilon_q\rho)\,d\rho+\frac18R_p(0)R_q(0),
\end{equation}
and hence
\begin{equation}
u_{AA}=-\frac18,\qquad u_{BB}=-\frac{5}{128},\qquad u_{AB}=-\frac{11\sqrt2}{216}.
\end{equation}
The diagonal elements are the slopes of the orbital energies with respect to $\eta$. Two electrons are excited, so
\begin{equation}
D=2(\epsilon_B-\epsilon_A)=\frac34,\qquad D'=2(u_{BB}-u_{AA})=\frac{11}{64}.
\end{equation}

\paragraph{Coupling.}
Let $(pq|rs)$ be the Coulomb energy between the charge distributions $\varphi_p\varphi_q$ and $\varphi_r\varphi_s$. At $\eta=0$ the coupling is $K=(AB|AB)$. The distribution $\varphi_A\varphi_B$ is spherical, and by Gauss's law its potential is
\begin{equation}
\begin{aligned}
Y(\rho)&=\frac1\rho\int_0^\rho R_AR_B\,t^2dt+\int_\rho^\infty R_AR_B\,t\,dt\\
&=\frac{2\sqrt2}{27}\,(2+3\rho)\,e^{-3\rho/2}.
\end{aligned}
\end{equation}
Then $(AB|pq)=\int_0^\infty YR_pR_q\,\rho^2d\rho$, which gives
\begin{equation}
K=\frac{2^4}{3^6},\qquad (AB|AA)=\frac{2^{12}\sqrt2}{3^3\,7^4},\qquad
(AB|BB)=\frac{2^9\sqrt2}{3^3\,5^5}.
\end{equation}

\paragraph{Change of the coupling.}
To first order in $\eta$, the off-diagonal element $u_{AB}$ mixes the two orbitals:
\begin{equation}
\varphi_A\to\varphi_A+\eta\tau\varphi_B,\qquad
\varphi_B\to\varphi_B-\eta\tau\varphi_A,\qquad
\tau=\frac{u_{AB}}{\epsilon_A-\epsilon_B}=\frac{11\sqrt2}{81}.
\end{equation}
The product $\varphi_A\varphi_B$ changes by $\eta\tau(\varphi_B^2-\varphi_A^2)$, and it occurs twice in $K$. The contact interaction adds $\eta\pi\int\varphi_A^2\varphi_B^2\,d^3\rho$. Thus $K'=K'_{\rm orb}+K'_w$, with
\begin{equation}
K'_{\rm orb}=2\tau\bigl[(AB|BB)-(AB|AA)\bigr],\qquad
K'_w=\frac14\int_0^\infty R_A^2R_B^2\,\rho^2d\rho=\frac1{81}.
\end{equation}

\paragraph{Result of the model.}
Equations~\eqref{eq:eD} and \eqref{eq:coef} become
\begin{equation}
e_D(0)=-\frac{K^2}{D}=-\frac{2^{10}}{3^{13}},\qquad
e_D'(0)=\frac{K^2D'}{D^2}-\frac{2KK'_{\rm orb}}{D}-\frac{2KK'_w}{D}.
\end{equation}
Converted from hartree, $e_D(0)$ is $-17.5$ meV. The three terms of $e_D'(0)$ are, in order, $4.01$, $49.41$ and $-19.66$ meV, with the sum $33.8$ meV. The sum is not zero, so the model attains the $\alpha^2Z^2$ law. It is positive, so to leading order in $1/Z$ and $(\alpha Z)^2$ relativity reduces the magnitude of the correlation energy in this model. The coefficient in Eq.~\eqref{eq:ratio} is $-1.93$. These values belong to the two-orbital basis, whereas the powers of $Z$ in Eq.~\eqref{eq:scaling} were derived for any basis that meets the premises.

The leading relativistic shift is $2u_{AA}\,\alpha^2Z^4=-\alpha^2Z^4/4$. To leading order, therefore, $X/\Delta_{\rm HF}\simeq-4e_D'(0)/Z^2$. As $Z$ increases within the range of the expansion, the cross term becomes a smaller fraction of the relativistic shift and a larger fraction of the correlation energy.

\section{The cross term of an ionisation energy}

The ionisation energy is the energy of the cation minus that of the parent species, $I=E^{(N-1)}-E^{(N)}$. Each level of theory gives a nonrelativistic (NR) and a relativistic (rel) value of $I$. Equation~\eqref{eq:X} is linear in the energies, so applying it to both species and subtracting gives
\begin{equation}
X_I=I_{\rm CC}^{\rm rel}-I_{\rm CC}^{\rm NR}-I_{\rm HF}^{\rm rel}+I_{\rm HF}^{\rm NR}
=X^{(N-1)}-X^{(N)} .
\label{eq:XI}
\end{equation}
If both species satisfy the premises, Eqs.~\eqref{eq:int} and \eqref{eq:CC} turn this into
\begin{equation}
X_I=\alpha^2\bigl[S^{(N-1)}(0)-S^{(N)}(0)\bigr]+O(c^{-4}).
\label{eq:XIlead}
\end{equation}
Any contribution to the cross term that is the same in both species cancels. A one-electron state is itself a determinant and has no correlation energy, so for a two-electron parent $X_I=-X^{(2)}$, with the scaling \eqref{eq:scaling}. That scaling was derived for $N=2$; Eqs.~\eqref{eq:XI} and \eqref{eq:XIlead} hold for any $N$.

The additive estimate of the ionisation energy uses three of the four values:
\begin{equation}
I_{\rm add}=I_{\rm HF}^{\rm rel}+I_{\rm CC}^{\rm NR}-I_{\rm HF}^{\rm NR}
=I_{\rm CC}^{\rm rel}-X_I .
\label{eq:add}
\end{equation}
An error common to both values at one level of theory cancels from $X_I$. So does an error common to both values for one Hamiltonian. If each of the four values has a remaining error of magnitude at most $\sigma$, the triangle inequality bounds the error of $X_I$ by $4\sigma$.

\section{Numerical illustration: a gold-like atom}

Consider a model of the neutral gold atom, with one $s$ electron outside closed shells, and its closed-shell cation. We assume the four round ionisation energies in the NR and rel columns of the HF and CC rows below. They are parameters of the model, and the results are the model's, not computed or measured properties of gold. All entries are in eV.

\begin{center}
\begin{tabular}{lccc}
\hline
 & NR & rel & rel minus NR \\
\hline
HF & 6.0 & 7.7 & 1.7 \\
CC & 7.0 & 9.1 & 2.1 \\
\hline
CC minus HF & 1.0 & 1.4 & 0.4 \\
\hline
\end{tabular}
\end{center}

The last column shows that relativity raises the ionisation energy by 1.7 eV at the HF level and by 2.1 eV at the CC level. The last row shows that correlation raises it by 1.0 eV without relativity and by 1.4 eV with it. As Eq.~\eqref{eq:two} requires, both comparisons give the same cross term, $X_I=0.4$ eV. The decomposition \eqref{eq:split} into starting value, relativistic shift, correlation correction and cross term reads
\begin{equation}
I_{\rm CC}^{\rm rel}=(6.0+1.7+1.0+0.4)\ {\rm eV}
=9.1\ {\rm eV}.
\end{equation}

With an assumed error bound of $\sigma=0.05$ eV on each entry, the cross term lies between 0.2 and 0.6 eV, so its sign is fixed. By Eq.~\eqref{eq:XI}, a positive $X_I$ means that relativity lowers the correlation energy of the neutral atom relative to that of the cation. If the relativistic entries are taken to be first-order values in $c^{-2}$, Eq.~\eqref{eq:XIlead} adds that the change of $\langle H_{\rm rel}\rangle$ caused by correlation is 0.4 eV lower in the atom than in the cation.

The additive estimate \eqref{eq:add} is 8.7 eV and falls short of the relativistic CC value by 0.4 eV. For this model the omitted cross term is 4.4\% of the ionisation energy, 24\% of the HF relativistic shift and 40\% of the nonrelativistic correlation correction.